# Why heavy n-type doping speeds early silicon oxidation in the Ho-Plummer model: a numerical check

```python
"""Heavy n-type doping and silicon oxidation in the Ho-Plummer model.

Result under test: doping multiplies the interface reaction constant k_s by
    f = 1 + gamma*(v - 1),   v = total vacancies / intrinsic total vacancies,
while the parabolic constant B stays fixed. With x^2 + A x = B t this speeds
up thin oxides by f and thick ones hardly at all.
Symbols: z = n/n_i; gamma = share of the vacancy route in intrinsic silicon;
D, C_STAR = oxidant diffusivity and solubility in the oxide; N_OX = oxidant
molecules built into unit volume of oxide; x = oxide thickness; t = time.
Energies are in eV from the valence edge, lengths in cm, times in s inside.
Material parameters are rough rounded values typical of process models.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e
HOUR, NM = 3600.0, 1e-7
T_OX = 900.0 + const.zero_Celsius
DONORS = 1e20
M_N, M_P = 1.08, 1.15              # density-of-states masses / electron mass
D, C_STAR, N_OX, KS_I = 3.5e-10, 3e19, 4.5e22, 6.3e-6
N_SI, N_SIO2 = 5e22, 2.25e22       # silicon atoms per cm3 in Si and in SiO2


def bands(T):
    """Gap, effective densities of states, n_i and intrinsic level."""
    gap = 1.17 - 4.7e-4 * T**2 / (T + 636.0)
    base = 2 * (2 * np.pi * const.m_e * const.k * T / const.h**2)**1.5 * 1e-6
    nc, nv = base * M_N**1.5, base * M_P**1.5
    ni = np.sqrt(nc * nv) * np.exp(-gap / (2 * KB * T))
    ei = gap / 2 + 0.5 * KB * T * np.log(nv / nc)
    return gap, nc, nv, ni, ei


def levels(T):
    """Vacancy levels: donor (+/0), first acceptor (0/-), second (-/=)."""
    gap = bands(T)[0]
    return 0.35, gap - 0.57, gap - 0.12


def gamma_share(T):
    return 2600.0 * np.exp(-1.10 / (KB * T))


def z_boltzmann(T, net):
    s = net / (2 * bands(T)[3])
    # the two forms are equal; the second avoids cancellation for p-type
    root = np.sqrt(1 + s * s)
    return s + root if s >= 0 else 1 / (root - s)


def charge_weights(T, z, deeper=0.0):
    """Concentrations of V0, V+, V-, V= relative to V0."""
    ei = bands(T)[4]
    ep, em, emm = levels(T)
    emm -= deeper
    kt = KB * T
    return np.array([1.0, np.exp((ep - ei) / kt) / z,
                     np.exp((ei - em) / kt) * z,
                     np.exp((2 * ei - em - emm) / kt) * z**2])


def vacancy_ratio(T, z, deeper=0.0):
    return (charge_weights(T, z, deeper).sum()
            / charge_weights(T, 1.0, deeper).sum())


def factor(T, z, deeper=0.0):
    return 1 + gamma_share(T) * (vacancy_ratio(T, z, deeper) - 1)


def enumerate_lattice(T, ef, allow_negative=True, sites=4, e_form=3.0):
    """Mean V0, V+, V-, V= per site by summing over every microstate."""
    ep, em, emm = levels(T)
    # each state: energy and number of electrons taken from the reservoir
    states = [(0.0, 0), (e_form, 0), (e_form - ep, -1)]
    if allow_negative:
        states += [(e_form + em, 1), (e_form + em + emm, 2)]
    partition, counts = 0.0, np.zeros(4)
    for config in itertools.product(range(len(states)), repeat=sites):
        energy = sum(states[i][0] for i in config)
        electrons = sum(states[i][1] for i in config)
        weight = np.exp(-(energy - ef * electrons) / (KB * T))
        partition += weight
        for i in config:
            if i > 0:
                counts[i - 1] += weight
    return counts / partition / sites


def half_integral(eta):
    top = np.sqrt(max(eta, 0.0) + 45.0)
    value = quad(lambda u: 2 * u * u * expit(eta - u * u), 0, top,
                 epsabs=1e-14, epsrel=1e-10)[0]
    return 2 / np.sqrt(np.pi) * value


def fermi_dirac_level(T, net, edge_drop=0.0):
    """Fermi level from neutrality with full Fermi-Dirac statistics."""
    gap, nc, nv, _, _ = bands(T)
    kt = KB * T

    def charge(ef):
        return (nc * half_integral((ef - gap + edge_drop) / kt)
                - nv * half_integral(-ef / kt) - net) / abs(net)
    return brentq(charge, -0.3, gap + 0.5, xtol=1e-12)


def numeric_rate(x, ks, cells=6):
    """Growth rate from discretized diffusion with a reacting interface."""
    h = x / cells
    matrix, rhs = np.zeros((cells, cells)), np.zeros(cells)
    for j in range(cells - 1):
        matrix[j, j], matrix[j, j + 1] = 2.0, -1.0
        if j > 0:
            matrix[j, j - 1] = -1.0
    rhs[0] = C_STAR
    matrix[-1, -2], matrix[-1, -1] = -1.0, 1.0 + h * ks / D
    return ks * np.linalg.solve(matrix, rhs)[-1] / N_OX


def numeric_growth(times, ks):
    sol = solve_ivp(lambda t, y: [numeric_rate(y[0], ks)], (0, times[-1]),
                    [0.0], t_eval=times, rtol=1e-9, atol=1e-14)
    assert sol.success
    return sol.y[0]


B = 2 * D * C_STAR / N_OX


def closed_growth(t, ks):
    a = 2 * D / ks
    return 2 * B * t / (a + np.sqrt(a * a + 4 * B * t))


# ---- carriers and vacancies in the example
gap, nc, nv, ni, ei = bands(T_OX)
kt = KB * T_OX
gam = gamma_share(T_OX)
z = z_boltzmann(T_OX, DONORS)
ef = ei + kt * np.log(z)
v = vacancy_ratio(T_OX, z)
f = factor(T_OX, z)

# Boltzmann neutrality against Fermi-Dirac integrals where dilute
T_TEST, NET_TEST = 600.0, 2e15
ef_test = fermi_dirac_level(T_TEST, NET_TEST)
z_test = np.exp((ef_test - bands(T_TEST)[4]) / (KB * T_TEST))
assert abs(z_test / z_boltzmann(T_TEST, NET_TEST) - 1) < 1e-4

# vacancy statistics against the sum over microstates
vac_i = enumerate_lattice(T_OX, ei)
vac_d = enumerate_lattice(T_OX, ef)
assert abs(vac_d[0] / vac_i[0] - 1) < 1e-6
assert abs(vac_d.sum() / vac_i.sum() / v - 1) < 1e-6
assert np.allclose(vac_d / vac_d[0], charge_weights(T_OX, z), rtol=1e-6)

# two parallel routes, fed with enumerated vacancies
k_free = (1 - gam) * KS_I
k_vac = gam * KS_I / vac_i.sum()
ks_d = k_free + k_vac * vac_d.sum()
assert 0 < gam < 1 and abs(ks_d / KS_I / f - 1) < 1e-6

# counterfactual: no negative charge states available
neg_i = enumerate_lattice(T_OX, ei, False).sum()
neg_d = enumerate_lattice(T_OX, ef, False).sum()
f_no_negative = 1 + gam * (neg_d / neg_i - 1)
assert f_no_negative < 1 < f
# more dopant atoms, but nearly compensated; and equal p-type doping
f_comp = factor(T_OX, z_boltzmann(T_OX, DONORS - 9.9e19))
f_p = factor(T_OX, z_boltzmann(T_OX, -DONORS))
assert abs(f_comp - 1) < 0.1 * (f - 1)
assert abs(f_p - 1) < 0.1 * (f - 1)

# ---- growth: numerical diffusion-reaction against closed formulas
hours = np.array([1e-3, 0.1, 1.0, 10.0, 100.0, 1e4])
x_i = numeric_growth(hours * HOUR, KS_I)
x_d = numeric_growth(hours * HOUR, ks_d)
error = max(np.max(abs(x_i / closed_growth(hours * HOUR, KS_I) - 1)),
            np.max(abs(x_d / closed_growth(hours * HOUR, f * KS_I) - 1)))
assert error < 1e-5
a_i, a_d = 2 * D / KS_I, 2 * D / (f * KS_I)
ratio, excess = x_d / x_i, x_d - x_i
limit = (a_i - a_d) / 2
assert np.all(np.diff(ratio) < 0) and np.all(np.diff(excess) > 0)
assert abs(ratio[0] / f - 1) < 0.005          # nearly the zero-time limit
assert ratio[-1] < 1.02
assert abs(excess[-1] / limit - 1) < 0.02     # finite time, not infinity

thin_thick = np.array([20.0, 200.0, 2000.0]) * NM
rate_ratio = (a_i + 2 * thin_thick) / (a_d + 2 * thin_thick)
for x, r in zip(thin_thick, rate_ratio):
    assert abs(numeric_rate(x, ks_d) / numeric_rate(x, KS_I) / r - 1) < 1e-6

sens = []
for hr in (0.1, 10.0):
    up = numeric_growth([hr * HOUR], 1.01 * KS_I)[0]
    down = numeric_growth([hr * HOUR], 0.99 * KS_I)[0]
    slope = np.log(up / down) / np.log(1.01 / 0.99)
    formula = a_i / (a_i + 2 * closed_growth(hr * HOUR, KS_I))
    assert abs(slope - formula) < 1e-3
    sens.append(formula)

# ---- sizes of neglected effects
ef_fd = fermi_dirac_level(T_OX, DONORS)
f_fd = factor(T_OX, np.exp((ef_fd - ei) / kt))
ef_drop = fermi_dirac_level(T_OX, DONORS, 0.05)
f_drop = factor(T_OX, np.exp((ef_drop - ei) / kt))
f_deeper = factor(T_OX, z, 0.05)
f_shallower = factor(T_OX, z, -0.05)


def rate_with_b(x, b_scale):
    return 1 / (N_OX / (f * KS_I * C_STAR) + 2 * x / (b_scale * B))


b_effect = [rate_with_b(x, 1.1) / rate_with_b(x, 1.0) - 1 for x in thin_thick]
D_SELF, SUPPLY_DEPTH = 2e-18, 10 * NM
supply = N_SI * D_SELF * v / SUPPLY_DEPTH
consumption = numeric_rate(0.0, ks_d) * N_SIO2

# ---- output
print(f"Temperature: {T_OX - const.zero_Celsius:.0f} C = {T_OX:.2f} K; "
      f"kT = {kt:.4f} eV")
print(f"Active donors: {DONORS:.1e} cm^-3")
print(f"DOS masses n, p: {M_N}, {M_P} electron masses")
print(f"Gap {gap:.3f} eV; Nc {nc:.3e}, Nv {nv:.3e} cm^-3")
print(f"Intrinsic density n_i: {ni:.3e} cm^-3; level E_i {ei:.4f} eV")
print("Vacancy levels +/0, 0/-, -/=: "
      + ", ".join(f"{e:.3f}" for e in levels(T_OX)) + " eV")
print(f"z = n/n_i: {z:.2f}; Fermi level {ef:.4f} eV; "
      f"rise {ef - ei:.4f} eV")
w_i, w_d = charge_weights(T_OX, 1.0), charge_weights(T_OX, z)
print("Order of the next three lines: V0, V+, V-, V=")
print("Intrinsic, relative to V0: " + ", ".join(f"{q:.4f}" for q in w_i))
print("Doped, relative to V0: " + ", ".join(f"{q:.4f}" for q in w_d))
share = (w_d - w_i) / (w_d - w_i).sum()
print("Share of the vacancy increase: "
      + ", ".join(f"{100 * q:.2f}" for q in share) + " %")
print(f"Enumerated V0 doped/intrinsic: {vac_d[0] / vac_i[0]:.8f}")
print(f"Total vacancy ratio v: {v:.2f} (enumerated "
      f"{vac_d.sum() / vac_i.sum():.2f})")
print(f"Intrinsic vacancy-route share gamma: {gam:.4f}")
print(f"Linear-rate factor f: {f:.3f}")
print(f"Vacancy-route share when doped: {gam * v / f:.3f}")
print(f"f without negative vacancies: {f_no_negative:.3f}")
print(f"f with 9.9e19 cm^-3 acceptors added: {f_comp:.3f}")
print(f"f for 1e20 cm^-3 acceptors only: {f_p:.3f}")
print(f"Oxidant: D {D:.2e} cm2/s, C* {C_STAR:.1e} cm^-3, "
      f"N {N_OX:.2e} cm^-3")
print(f"Intrinsic k_s {KS_I:.2e} cm/s; doped k_s {ks_d:.3e} cm/s")
print(f"B: {B * HOUR * 1e8:.4f} um2/h (both)")
print(f"B/A intrinsic {B / a_i * HOUR / NM:.1f}, "
      f"doped {B / a_d * HOUR / NM:.1f} nm/h")
print(f"A intrinsic {a_i / NM:.1f}, doped {a_d / NM:.1f} nm")
for j in range(1, 5):
    print(f"t {hours[j]:g} h: x intrinsic {x_i[j] / NM:.1f}, doped "
          f"{x_d[j] / NM:.1f}, excess {excess[j] / NM:.1f} nm; "
          f"ratio {ratio[j]:.3f}")
print(f"Limit of excess thickness: {limit / NM:.1f} nm")
for x, r in zip(thin_thick, rate_ratio):
    print(f"Rate ratio at equal thickness {x / NM:.0f} nm: {r:.3f}")
print(f"dln x/dln k_s, intrinsic, at 0.1 h {sens[0]:.3f}, "
      f"at 10 h {sens[1]:.3f}")
print(f"Largest relative error, numeric vs closed growth: {error:.1e}")
for nd in (1e18, 1e19, 3e19, 1e20, 2e20):
    zz = z_boltzmann(T_OX, nd)
    print(f"Donors {nd:.0e} cm^-3, 900 C: z {zz:.2f}, "
          f"v {vacancy_ratio(T_OX, zz):.2f}, f {factor(T_OX, zz):.3f}")
for tc in (800, 1000, 1100):
    tk = tc + const.zero_Celsius
    zz = z_boltzmann(tk, DONORS)
    assert gamma_share(tk) < 1
    print(f"{tc} C, 1e20 cm^-3: n_i {bands(tk)[3]:.2e} cm^-3, z {zz:.2f}, "
          f"v {vacancy_ratio(tk, zz):.2f}, gamma {gamma_share(tk):.4f}, "
          f"f {factor(tk, zz):.3f}")
print(f"f with Fermi-Dirac carriers: {f_fd:.3f}")
print(f"f with Fermi-Dirac and 0.05 eV lower band edge: {f_drop:.3f}")
print(f"f with V= level 0.05 eV lower {f_deeper:.3f}, "
      f"higher {f_shallower:.3f}")
print("Doped rate change for B +10% at 20, 200, 2000 nm: "
      + ", ".join(f"{100 * q:.2f}" for q in b_effect) + " %")
print(f"Stored/incorporated oxidant, upper bound: {C_STAR / N_OX:.1e}")
print(f"Silicon consumed per oxide thickness: {N_SIO2 / N_SI:.2f}")
print(f"Rough intrinsic self-diffusivity: {D_SELF:.1e} cm2/s; "
      f"supply depth {SUPPLY_DEPTH / NM:.0f} nm")
print(f"Bulk vacancy supply {supply:.2e}, silicon use "
      f"{consumption:.2e} cm^-2 s^-1; ratio {supply / consumption:.1e}")
print("no test failed")
```

Running it gives:

```
Temperature: 900 C = 1173.15 K; kT = 0.1011 eV
Active donors: 1.0e+20 cm^-3
DOS masses n, p: 1.08, 1.15 electron masses
Gap 0.812 eV; Nc 2.178e+20, Nv 2.393e+20 cm^-3
Intrinsic density n_i: 4.106e+18 cm^-3; level E_i 0.4110 eV
Vacancy levels +/0, 0/-, -/=: 0.350, 0.242, 0.692 eV
z = n/n_i: 24.40; Fermi level 0.7339 eV; rise 0.3229 eV
Order of the next three lines: V0, V+, V-, V=
Intrinsic, relative to V0: 1.0000, 0.5470, 5.2968, 0.3272
Doped, relative to V0: 1.0000, 0.0224, 129.2284, 194.7801
Share of the vacancy increase: 0.00, -0.17, 38.99, 61.18 %
Enumerated V0 doped/intrinsic: 1.00000000
Total vacancy ratio v: 45.33 (enumerated 45.33)
Intrinsic vacancy-route share gamma: 0.0489
Linear-rate factor f: 3.168
Vacancy-route share when doped: 0.700
f without negative vacancies: 0.983
f with 9.9e19 cm^-3 acceptors added: 1.005
f for 1e20 cm^-3 acceptors only: 1.050
Oxidant: D 3.50e-10 cm2/s, C* 3.0e+19 cm^-3, N 4.50e+22 cm^-3
Intrinsic k_s 6.30e-06 cm/s; doped k_s 1.996e-05 cm/s
B: 0.1680 um2/h (both)
B/A intrinsic 151.2, doped 479.0 nm/h
A intrinsic 1111.1, doped 350.7 nm
t 0.1 h: x intrinsic 14.9, doped 42.7, excess 27.8 nm; ratio 2.862
t 1 h: x intrinsic 134.8, doped 270.5, excess 135.6 nm; ratio 2.006
t 10 h: x intrinsic 854.6, doped 1132.6, excess 278.0 nm; ratio 1.325
t 100 h: x intrinsic 3580.7, doped 3927.2, excess 346.5 nm; ratio 1.097
Limit of excess thickness: 380.2 nm
Rate ratio at equal thickness 20 nm: 2.946
Rate ratio at equal thickness 200 nm: 2.013
Rate ratio at equal thickness 2000 nm: 1.175
dln x/dln k_s, intrinsic, at 0.1 h 0.974, at 10 h 0.394
Largest relative error, numeric vs closed growth: 1.1e-07
Donors 1e+18 cm^-3, 900 C: z 1.13, v 1.10, f 1.005
Donors 1e+19 cm^-3, 900 C: z 2.79, v 2.59, f 1.078
Donors 3e+19 cm^-3, 900 C: z 7.44, v 8.17, f 1.351
Donors 1e+20 cm^-3, 900 C: z 24.40, v 45.33, f 3.168
Donors 2e+20 cm^-3, 900 C: z 48.73, v 144.51, f 8.020
800 C, 1e20 cm^-3: n_i 1.98e+18 cm^-3, z 50.51, v 111.55, gamma 0.0177, f 2.962
1000 C, 1e20 cm^-3: n_i 7.69e+18 cm^-3, z 13.08, v 20.98, gamma 0.1150, f 3.297
1100 C, 1e20 cm^-3: n_i 1.33e+19 cm^-3, z 7.66, v 10.84, gamma 0.2386, f 3.347
f with Fermi-Dirac carriers: 3.828
f with Fermi-Dirac and 0.05 eV lower band edge: 2.274
f with V= level 0.05 eV lower 3.931, higher 2.681
Doped rate change for B +10% at 20, 200, 2000 nm: 0.94, 5.09, 9.12 %
Stored/incorporated oxidant, upper bound: 6.7e-04
Silicon consumed per oxide thickness: 0.45
Rough intrinsic self-diffusivity: 2.0e-18 cm2/s; supply depth 10 nm
Bulk vacancy supply 4.53e+12, silicon use 2.99e+14 cm^-2 s^-1; ratio 1.5e-02
no test failed
```
